# Time-step limit for coupled diffusion: largest eigenvalue, not largest main diffusivity: a numerical check

```python
# Result under test: for dc/dt = D d2c/dx2 with a 2x2 matrix D (real positive
# eigenvalues), forward Euler with central differences is stable when
#     dt <= h^2 / (2 lam_max),   lam_max = largest eigenvalue of D,
# and NOT in general when dt <= h^2 / (2 * largest diagonal element).
# Symbols: c = two composition deviations (at.%), h = cell width (um),
# dt = time step (s), D in um^2/s, closed (no-flux) walls at both ends.
import numpy as np
from scipy.special import erf, erfc
from scipy.constants import k as k_boltzmann, e as charge


def euler_step(c, D, h, dt, face_scale=1.0):
    """One conservative explicit step; face_scale multiplies D at each face."""
    grad = np.diff(c, axis=1) / h
    flux = np.zeros((2, c.shape[1] + 1))
    flux[0, 1:-1] = -face_scale * (D[0, 0] * grad[0] + D[0, 1] * grad[1])
    flux[1, 1:-1] = -face_scale * (D[1, 0] * grad[0] + D[1, 1] * grad[1])
    return c - dt * np.diff(flux, axis=1) / h


def march(c, D, h, dt, steps):
    for _ in range(steps):
        c = euler_step(c, D, h, dt)
    return c


def rate_matrix(D, h, cells, face_scale=1.0):
    """Matrix K of dc/dt = K c, read off from the stepping routine itself."""
    size = 2 * cells
    K = np.zeros((size, size))
    for j in range(size):
        unit = np.zeros(size)
        unit[j] = 1.0
        new = euler_step(unit.reshape(2, cells), D, h, 1.0, face_scale)
        K[:, j] = new.ravel() - unit
    return K


def spectral_radius(K, dt):
    return np.max(np.abs(np.linalg.eigvals(np.eye(len(K)) + dt * K)))


def stability_threshold(K, low, high):
    """Largest stable dt, found by bisection on the update matrix."""
    assert spectral_radius(K, low) < 1 + 1e-9 < spectral_radius(K, high)
    for _ in range(40):
        mid = 0.5 * (low + high)
        if spectral_radius(K, mid) > 1 + 1e-9:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


def largest_eigenvalue(D):
    half_gap = 0.5 * (D[0, 0] - D[1, 1])
    return 0.5 * (D[0, 0] + D[1, 1]) + np.sqrt(half_gap**2 + D[0, 1] * D[1, 0])


# ---- Threshold from the update matrix against the eigenvalue formula ----
test_cells = 40
wall_factor = np.cos(np.pi / (2 * test_cells))**2
shape = np.array([[1.0, 0.9], [0.9, 1.0]])
cases = [("rows (1,0.9),(0.9,1)", shape),
         ("rows (1,0.3),(0.8,0.6)", np.array([[1.0, 0.3], [0.8, 0.6]])),
         ("rows (1,0.3),(-0.1,0.4)", np.array([[1.0, 0.3], [-0.1, 0.4]]))]
print("Stability threshold of dt, in units h^2/D0, 40 cells:")
for name, matrix in cases:
    found = stability_threshold(rate_matrix(matrix, 1.0, test_cells), 0.05, 2.0)
    lam = largest_eigenvalue(matrix)
    predicted = 1 / (2 * lam * wall_factor)
    assert abs(found / predicted - 1) < 1e-6
    print(f"  {name}: lam_max/D0 {lam:.4f}, bisection {found:.5f}, "
          f"formula {predicted:.5f}, fine-grid limit {1/(2*lam):.5f}")

# ---- Growth factor at the wrong step for several couplings ----
for q in (0.0, 0.3, 0.9):
    K = rate_matrix(np.array([[1.0, q], [q, 1.0]]), 1.0, test_cells)
    radius = spectral_radius(K, 0.5)
    expected = max(1.0, 2 * (1 + q) * wall_factor - 1)
    assert abs(radius - expected) < 1e-8
    print(f"Wrong step, coupling {q:.1f}: growth per step, 40 cells {radius:.4f}, "
          f"fine grid {1 + 2*q:.1f}")

# ---- General statements on random mobility-times-thermodynamic matrices ----
rng = np.random.default_rng(7)
above = below = 0
for _ in range(2000):
    A, B = rng.normal(size=(2, 2, 2))
    M = (A @ A.T + 0.05 * np.eye(2)) @ (B @ B.T + 0.05 * np.eye(2))
    eig = np.linalg.eigvals(M)
    assert np.max(np.abs(np.imag(eig))) < 1e-6 and np.min(np.real(eig)) > 0
    top = np.max(np.real(eig))
    assert top <= np.max(np.sum(np.abs(M), axis=1)) * (1 + 1e-10)
    product = M[0, 1] * M[1, 0]
    if abs(product) > 1e-6:
        assert (top > max(M[0, 0], M[1, 1])) == (product > 0)
        above += product > 0
        below += product < 0
assert above > 0 and below > 0
print(f"Random matrices: lam_max above largest diagonal {above}, below {below}")

# ---- Worked example: diffusion couple, one hour ----
D0_cm2 = 1e-10                      # cm^2/s, rough size
D0 = D0_cm2 * 1e8                   # um^2/s
D = D0 * shape
h, cells, total_time, A_step = 1.0, 120, 3600.0, 1.0
mean_cr, mean_al = 10.0, 5.0        # at.%
lam_slow, lam_fast = np.linalg.eigvalsh(D)
dt_wrong = h**2 / (2 * np.max(np.diag(D)))
dt_limit = h**2 / (2 * lam_fast)
print(f"D0 = {D0_cm2:.1e} cm^2/s = {D0:.3f} um^2/s; h = {h:.1f} um; "
      f"cells {cells}; anneal {total_time:.0f} s")
print(f"Eigenvalues of D: fast {lam_fast:.4f}, slow {lam_slow:.4f} um^2/s")
print(f"Wrong limit {dt_wrong:.2f} s; correct limit {dt_limit:.2f} s; "
      f"ratio {dt_wrong/dt_limit:.3f}")
print(f"Safety factor that hides the mistake: below {dt_limit/dt_wrong:.4f}")


def couple(n_cells, width):
    x = (np.arange(n_cells) + 0.5) * width - 0.5 * n_cells * width
    return x, np.array([A_step * np.sign(x), np.zeros(n_cells)])


def exact_profile(x, t):
    fast = erf(x / (2 * np.sqrt(lam_fast * t)))
    slow = erf(x / (2 * np.sqrt(lam_slow * t)))
    return 0.5 * A_step * np.array([fast + slow, fast - slow])


x, start = couple(cells, h)
wall_tail = erfc(0.5 * cells * h / (2 * np.sqrt(lam_fast * total_time)))
assert wall_tail < 1e-5             # walls do not disturb the exact solution

# Wrong step: growth
steps_wrong = round(total_time / dt_wrong)
c, history = start.copy(), [start]
for n in range(steps_wrong):
    c = euler_step(c, D, h, dt_wrong)
    history.append(c)
for n in (5, 10, 20, steps_wrong):
    print(f"Wrong step, after {n} steps: max |c1| = "
          f"{np.max(np.abs(history[n][0])):.3e} at.%")
late_growth = np.linalg.norm(history[-1]) / np.linalg.norm(history[-2])
assert abs(late_growth / 2.8 - 1) < 0.02   # neighbouring waves grow a bit slower
print(f"Wrong step, measured growth in last step: {late_growth:.4f}")

# Control: same step, off-diagonal elements removed
control = march(start, np.diag(np.diag(D)), h, dt_wrong, steps_wrong)
assert np.max(np.abs(control)) <= A_step + 1e-9
print(f"Same step, no off-diagonals: max |c1| = {np.max(np.abs(control)):.4f} at.%")

# Half the wrong step happens to be stable
half_wrong = march(start, D, h, dt_wrong / 2, 2 * steps_wrong)
assert np.linalg.norm(half_wrong) <= np.linalg.norm(start)
print(f"Half the wrong step ({dt_wrong/2:.1f} s): max |c1| = "
      f"{np.max(np.abs(half_wrong[0])):.4f} at.%")

# Just inside the correct limit, half of it, and a refined grid
steps_limit = int(np.ceil(total_time / dt_limit))
reference = exact_profile(x, total_time)
near_limit = march(start, D, h, total_time / steps_limit, steps_limit)
good = march(start, D, h, total_time / (2 * steps_limit), 2 * steps_limit)
x_fine, start_fine = couple(2 * cells, h / 2)
fine = march(start_fine, D, h / 2, total_time / (8 * steps_limit), 8 * steps_limit)
error_near = np.max(np.abs(near_limit - reference))
error_good = np.max(np.abs(good - reference))
error_fine = np.max(np.abs(fine - exact_profile(x_fine, total_time)))
assert np.linalg.norm(near_limit) <= np.linalg.norm(start)
assert error_good < 0.02 and error_near > error_good
assert 3.0 < error_good / error_fine < 5.0  # second order in h
print(f"Inside limit: {steps_limit} steps of {total_time/steps_limit:.3f} s, "
      f"max error {error_near:.5f} at.%")
print(f"Half limit: {2*steps_limit} steps of {total_time/(2*steps_limit):.3f} s, "
      f"max error {error_good:.5f} at.%")
print(f"Half limit, h = {h/2:.1f} um: max error {error_fine:.5f} at.%, "
      f"error ratio {error_good/error_fine:.2f}")
peak = np.argmax(good[1])
print(f"Al pile-up at x = {x[peak]:.1f} um: computed {good[1, peak]:.4f}, "
      f"exact {reference[1, peak]:.4f} at.%")
print(f"Cr deviation there: computed {good[0, peak]:.4f}, "
      f"exact {reference[0, peak]:.4f} at.%")

# ---- Slow combination c1 = -c2 hides the instability at first ----
seed = 1e-12
zigzag = (-1.0)**np.arange(cells)
c = np.array([start[0], -start[0]]) + 0.5 * seed * zigzag
predicted_steps = np.log(1 / seed) / np.log(2.8)
count = 0
while np.max(np.abs(c[0] + c[1])) < 1.0 and count < 100:
    c = euler_step(c, D, h, dt_wrong)
    count += 1
    if count == 15:
        early = np.max(np.abs(c[0] + c[1]))
        assert early < 1e-4 and np.max(np.abs(c[0])) < 1.001 * A_step
assert count == int(np.ceil(predicted_steps))
print(f"Seed {seed:.0e} at.% in c1+c2: after 15 steps {early:.2e} at.%; "
      f"passes 1 at.% at step {count} (predicted {predicted_steps:.2f})")

# ---- Size of neglected effects (rough inputs) ----
activation_eV, T, dT = 2.8, 1373.15, 10.0
heat = np.exp(activation_eV * charge / k_boltzmann * (1 / T - 1 / (T + dT)))
composition = 2**(A_step / 10.0)    # D doubles per 10 at.%, deviation A_step
face_x = np.arange(1, test_cells) - test_cells / 2
scale = composition**np.tanh(face_x / 2)
K_var = rate_matrix(D, h, test_cells, scale)
bound = dt_limit / np.max(scale)
found = stability_threshold(K_var, 0.5 * bound, 2 * bound)
assert bound * (1 - 1e-6) <= found < 1.03 * bound
radius_hot = spectral_radius(heat * K_var, dt_wrong / 2)
assert radius_hot > 1.01
print(f"Rough inputs: activation energy {activation_eV} eV, T {T:.0f} K, "
      f"overheating {dT:.0f} K")
print(f"D rises by factor {heat:.3f} (heat) and {composition:.3f} (composition)")
print(f"Composition-dependent D: bound {bound:.2f} s, threshold found {found:.2f} s")
print(f"Correct limit with both effects: {dt_limit/(heat*composition):.2f} s")
print(f"Half the wrong step with both effects: growth {radius_hot:.3f} per step")
al_change = np.max(np.abs(good[1])) / mean_al
assert mean_cr - np.max(np.abs(good[0])) > 0 and al_change < 0.2
print(f"Mean Cr {mean_cr:.0f}, mean Al {mean_al:.0f} at.%; relative Al change "
      f"(neglected in D21) {100*al_change:.1f} %")

print("ALL CHECKS PASSED")
```

It prints:

```
Stability threshold of dt, in units h^2/D0, 40 cells:
  rows (1,0.9),(0.9,1): lam_max/D0 1.9000, bisection 0.26356, formula 0.26356, fine-grid limit 0.26316
  rows (1,0.3),(0.8,0.6): lam_max/D0 1.3292, bisection 0.37676, formula 0.37676, fine-grid limit 0.37618
  rows (1,0.3),(-0.1,0.4): lam_max/D0 0.9449, bisection 0.52995, formula 0.52995, fine-grid limit 0.52913
Wrong step, coupling 0.0: growth per step, 40 cells 1.0000, fine grid 1.0
Wrong step, coupling 0.3: growth per step, 40 cells 1.5960, fine grid 1.6
Wrong step, coupling 0.9: growth per step, 40 cells 2.7941, fine grid 2.8
Random matrices: lam_max above largest diagonal 1444, below 556
D0 = 1.0e-10 cm^2/s = 0.010 um^2/s; h = 1.0 um; cells 120; anneal 3600 s
Eigenvalues of D: fast 0.0190, slow 0.0010 um^2/s
Wrong limit 50.00 s; correct limit 26.32 s; ratio 1.900
Safety factor that hides the mistake: below 0.5263
Wrong step, after 5 steps: max |c1| = 1.756e+01 at.%
Wrong step, after 10 steps: max |c1| = 2.225e+03 at.%
Wrong step, after 20 steps: max |c1| = 4.705e+07 at.%
Wrong step, after 72 steps: max |c1| = 4.463e+30 at.%
Wrong step, measured growth in last step: 2.7902
Same step, no off-diagonals: max |c1| = 1.0000 at.%
Half the wrong step (25.0 s): max |c1| = 1.0000 at.%
Inside limit: 137 steps of 26.277 s, max error 0.01529 at.%
Half limit: 274 steps of 13.139 s, max error 0.00427 at.%
Half limit, h = 0.5 um: max error 0.00107 at.%, error ratio 3.98
Al pile-up at x = -4.5 um: computed 0.3045, exact 0.3034 at.%
Cr deviation there: computed -0.6040, exact -0.6030 at.%
Seed 1e-12 at.% in c1+c2: after 15 steps 5.10e-06 at.%; passes 1 at.% at step 27 (predicted 26.84)
Rough inputs: activation energy 2.8 eV, T 1373 K, overheating 10 K
D rises by factor 1.187 (heat) and 1.072 (composition)
Composition-dependent D: bound 24.55 s, threshold found 24.71 s
Correct limit with both effects: 20.69 s
Half the wrong step with both effects: growth 1.401 per step
Mean Cr 10, mean Al 5 at.%; relative Al change (neglected in D21) 6.1 %
ALL CHECKS PASSED
```
